# Fragment-Localised Orbitals and the Charge-Transfer Energy of a Metal–Ligand Bond: verification in Python

```python
"""
Result under test: the lowest energy of determinants with fragment-localised
orbitals cannot lie below the lowest energy of all determinants in the same
basis. Their difference is the charge-transfer (CT) stabilisation.
T: occupied orbital coefficients, S: overlap, P: one-spin density matrix,
F: Fock matrix. Energies are in Ry and lengths in bohr unless labelled.
A block pairs the allowed basis functions with the orbitals that use them.
A full search may stop in a higher local minimum; a pair model shows this.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.linalg import eigh, null_space
from scipy.optimize import minimize
from pyscf import gto, scf, dft

RY_EV = constants.physical_constants["Rydberg constant times hc in eV"][0]
HARTREE_J = constants.physical_constants["Hartree energy"][0]
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9


def density(T, S):
    dual = T @ np.linalg.inv(T.T @ S @ T)
    return dual @ T.T, dual


def lowest(F, S, count):
    """Lowest orbitals, with null directions of the metric removed."""
    s, U = eigh(S)
    keep = s > 1e-8
    X = U[:, keep] / np.sqrt(s[keep])
    return X @ eigh(X.T @ F @ X)[1][:, :count]


def extrapolate(focks, errors):
    m = len(focks)
    B = np.ones((m + 1, m + 1))
    B[m, m] = 0
    overlaps = np.array([[a @ b for b in errors] for a in errors])
    B[:m, :m] = overlaps / overlaps.max()
    rhs = np.zeros(m + 1)
    rhs[m] = 1
    weights = np.linalg.lstsq(B, rhs, rcond=None)[0][:m]
    return sum(w * f for w, f in zip(weights, focks))


def constrained_scf(model, S, blocks, T):
    """Self-consistency with each block's orbitals in its own functions."""
    T = T.copy()
    focks, errors = [], []
    for cycle in range(200):
        P, dual = density(T, S)
        energy, F = model(P)
        W = (F - S @ P @ F) @ dual
        error = np.concatenate([
            (W[np.ix_(ao, oc)] @ T[np.ix_(ao, oc)].T).ravel()
            for ao, oc in blocks])
        if np.max(np.abs(error)) < 1e-6:
            return SimpleNamespace(E=energy, T=T, P=P, cycles=cycle)
        focks, errors = (focks + [F])[-8:], (errors + [error])[-8:]
        F = extrapolate(focks, errors)
        for ao, oc in blocks:
            others = [k for k in range(T.shape[1]) if k not in oc]
            R = np.eye(len(S))
            if others:
                R = R - density(T[:, others], S)[0] @ S
            R = R[:, ao]
            new = lowest(R.T @ F @ R, R.T @ S @ R, len(oc))
            T[:, oc] = 0
            T[np.ix_(ao, oc)] = new
    raise RuntimeError("self-consistency not reached")


def descent(model, S, blocks, T):
    """Direct energy minimisation, without self-consistent Fock iteration.

    Blocks of the starting Fock matrix are diagonalised to scale the steps.
    """
    F = model(density(T, S)[0])[1]
    frames = []
    for ao, oc in blocks:
        t, s, f = T[np.ix_(ao, oc)], S[np.ix_(ao, ao)], F[np.ix_(ao, ao)]
        eo, co = eigh(t.T @ f @ t, t.T @ s @ t)
        V = null_space(t.T @ s)
        ev, cv = eigh(V.T @ f @ V, V.T @ s @ V)
        gap = np.maximum(ev[:, None] - eo[None, :], 0.3)
        frames.append((ao, oc, t @ co, V @ cv, 0.5 / np.sqrt(gap)))

    def value(x):
        trial, start = np.zeros_like(T), 0
        for ao, oc, occ, virt, scale in frames:
            X = x[start:start + scale.size].reshape(scale.shape) * scale
            trial[np.ix_(ao, oc)] = occ + virt @ X
            start += scale.size
        P, dual = density(trial, S)
        energy, fock = model(P)
        W = 4 * (fock - S @ P @ fock) @ dual
        slope = [(virt.T @ W[np.ix_(ao, oc)] * scale).ravel()
                 for ao, oc, occ, virt, scale in frames]
        return energy, np.concatenate(slope)

    x0 = np.zeros(sum(frame[4].size for frame in frames))
    history = [value(x0)[0]]
    result = minimize(value, x0, jac=True, method="BFGS",
                      callback=lambda x: history.append(value(x)[0]),
                      options={"gtol": 1e-5, "maxiter": 600})
    assert np.max(np.abs(result.jac)) < 1e-4
    return result.fun, np.array(history)


def hf_model(h, eri, repulsion):
    def model(P):
        D = 2 * P
        J, K = scf.hf.dot_eri_dm(eri, D, hermi=1)
        F = h + J - K / 2
        return 2 * (0.5 * np.sum(D * (h + F)) + repulsion), 2 * F
    return model


def molecule(distance, basis):
    return gto.M(atom=[["Li", (0, 0, 0)], ["F", (0, 0, distance)]],
                 unit="Bohr", basis=basis, verbose=0)


def study(distance, basis):
    mol = molecule(distance, basis)
    S, kinetic = mol.intor("int1e_ovlp"), mol.intor("int1e_kin")
    eri = mol.intor("int2e", aosym="s8")
    attraction = []
    for atom in (0, 1):
        with mol.with_rinv_at_nucleus(atom):
            attraction.append(-mol.atom_charge(atom)
                              * mol.intor("int1e_rinv"))
    ranges = mol.aoslice_by_atom()[:, 2:4]
    li, fl = [np.arange(a, b) for a, b in ranges]
    every = np.arange(len(S))
    own, ghost = [], []
    for atom, ao, pairs in ((0, li, 1), (1, fl, 5)):
        h = kinetic + attraction[atom]
        T = np.zeros((len(S), pairs))
        T[ao] = lowest(h[np.ix_(ao, ao)], S[np.ix_(ao, ao)], pairs)
        ion = hf_model(h, eri, 0.0)
        oc = list(range(pairs))
        own.append(constrained_scf(ion, S, [(ao, oc)], T))
        ghost.append(constrained_scf(ion, S, [(every, oc)], own[-1].T))
    frozen = np.hstack([own[0].T, own[1].T])
    model = hf_model(kinetic + sum(attraction), eri, mol.energy_nuc())
    oli, ofl = [0], [1, 2, 3, 4, 5]
    blocks = [(li, oli), (fl, ofl)]
    whole = [(every, oli + ofl)]
    loc = constrained_scf(model, S, blocks, frozen)
    full = constrained_scf(model, S, whole, loc.T)
    return SimpleNamespace(
        mol=mol, S=S, li=li, fl=fl, every=every, own=own, ghost=ghost,
        frozen=frozen, E_frozen=model(density(frozen, S)[0])[0],
        model=model, blocks=blocks, whole=whole, loc=loc, full=full,
        ct=loc.E - full.E)


# Small basis: tests of gradient, both minima and monotone release.
small_basis = {"Li": "def2-svp", "F": "def2-svpd"}
large_basis = {"Li": "def2-tzvp", "F": "def2-tzvpd"}
small = study(3.0, small_basis)
rng = np.random.default_rng(4)
mask = np.zeros_like(small.frozen)
for ao, oc in small.blocks:
    mask[np.ix_(ao, oc)] = 1
point = small.frozen + 0.03 * mask * rng.normal(size=mask.shape)
direction = mask * rng.normal(size=mask.shape)
direction /= np.linalg.norm(direction)


def along(step):
    return small.model(density(point + step * direction, small.S)[0])[0]


step = 1e-3
numeric = (8 * (along(step) - along(-step))
           - along(2 * step) + along(-2 * step)) / (12 * step)
P, dual = density(point, small.S)
F = small.model(P)[1]
analytic = np.sum(4 * (F - small.S @ P @ F) @ dual * direction)
assert abs(numeric - analytic) < 1e-5 * max(1, abs(analytic))

direct_loc, _ = descent(small.model, small.S, small.blocks, small.frozen)
direct_full, path = descent(small.model, small.S, small.whole, small.loc.T)
assert abs(direct_loc - small.loc.E) < 1e-6
assert abs(direct_full - small.full.E) < 1e-6
assert np.all(np.diff(path) < 1e-9)
assert path[-1] < path[0]
anion = gto.M(atom="F 0 0 0", charge=-1, basis=small_basis["F"], verbose=0)
anion_energy = 2 * scf.RHF(anion).run(conv_tol=1e-11).e_tot
assert abs(anion_energy - small.own[1].E) < 1e-6
far = study(8.0, small_basis)
assert -1e-8 < far.ct < 0.2 * small.ct

# Large basis: bond length and harmonic force constant from a scan.
centre = 2.95
offsets = np.array([-0.2, -0.1, 0.0, 0.1, 0.2])
scan = np.array([2 * scf.RHF(molecule(centre + x, large_basis)).run(
    conv_tol=1e-11).e_tot for x in offsets])
curve = np.poly1d(np.polyfit(offsets, scan - scan[2], 4))
roots = curve.deriv().roots
real_roots = roots[np.abs(roots.imag) < 1e-8].real
shift = real_roots[np.argmin(np.abs(real_roots))]
assert abs(shift) < 0.2
bond, stiffness = centre + shift, curve.deriv(2)(shift)
assert stiffness > 0
main = study(bond, large_basis)
reference = scf.RHF(main.mol).run(conv_tol=1e-11)
assert abs(2 * reference.e_tot - main.full.E) < 1e-6
force = 2 * reference.nuc_grad_method().kernel()[1, 2]
assert abs(force) < 2e-4

# One fragment at a time may spread over the whole basis.
f_free = constrained_scf(main.model, main.S,
                         [(main.li, [0]), (main.every, [1, 2, 3, 4, 5])],
                         main.loc.T)
li_free = constrained_scf(main.model, main.S,
                          [(main.every, [0]), (main.fl, [1, 2, 3, 4, 5])],
                          main.loc.T)
assert main.E_frozen > main.loc.E > main.full.E
for partial in (f_free, li_free):
    assert main.full.E - 1e-8 <= partial.E <= main.loc.E + 1e-8
gain_f, gain_li = main.loc.E - f_free.E, main.loc.E - li_free.E
assert gain_f > gain_li


def li_population(P):
    return 2 * np.sum(np.diag(P @ main.S)[main.li])


assert abs(li_population(main.loc.P) - 2) < 1e-9
superposition = [a.E - b.E for a, b in zip(main.own, main.ghost)]
assert min(superposition) > -1e-8
corrected = main.ct - sum(superposition)

# Sensitivity to exchange and correlation: same constraint with PBE0.
ks = dft.RKS(main.mol)
ks.xc = "pbe0"
ks.grids.level = 2
core = ks.get_hcore()


def ks_model(P):
    D = 2 * P
    potential = ks.get_veff(main.mol, D)
    energy = ks.energy_tot(D, core, potential)
    return 2 * energy, 2 * (core + np.asarray(potential))


ks_loc = constrained_scf(ks_model, main.S, main.blocks, main.loc.T)
ks_full = constrained_scf(ks_model, main.S, main.whole, ks_loc.T)
ks_ct = ks_loc.E - ks_full.E
assert ks_ct > 0

# Harmonic bond motion at a rough evaporation temperature.
temperature = 1100.0
masses = main.mol.atom_mass_list(isotope_avg=True)
reduced = (masses[0] * masses[1] / sum(masses)
           * constants.atomic_mass / constants.m_e)
omega = np.sqrt(stiffness / 2 / reduced)
quantum_K = omega * HARTREE_J / constants.k
levels = np.arange(400)
weights = np.exp(-levels * quantum_K / temperature)
variance = (np.sum(weights * (levels + 0.5)) / np.sum(weights)
            / (reduced * omega))
closed = 1 / np.tanh(quantum_K / (2 * temperature)) / (2 * reduced * omega)
assert abs(variance / closed - 1) < 1e-9
spread = np.sqrt(variance)
short = study(bond - spread, large_basis)
long = study(bond + spread, large_basis)
assert short.ct > 0 and long.ct > 0

# One electron pair on two sites: a full local minimum can be misleading.
site_gap, hopping, attraction_U = 0.05, 0.05, -1.0
h_pair = np.array([[0.0, -hopping], [-hopping, site_gap]])


def pair_energy(P):
    return 2 * np.sum(h_pair * P) + attraction_U * np.sum(np.diag(P)**2)


def pair_scf(site):
    P = np.zeros((2, 2))
    P[site, site] = 1
    for _ in range(500):
        v = eigh(h_pair + attraction_U * np.diag(np.diag(P)))[1][:, 0]
        P = np.outer(v, v)
    return pair_energy(P), v


pair_local = pair_energy(np.diag([1.0, 0.0]))
pair_best, _ = pair_scf(0)
pair_trap, trap_vector = pair_scf(1)
angle = np.arctan2(trap_vector[1], trap_vector[0])
for change in (-0.01, 0.01):
    v = np.array([np.cos(angle + change), np.sin(angle + change)])
    assert pair_energy(np.outer(v, v)) > pair_trap
angles = np.linspace(0, np.pi, 20001)
grid_best = min(pair_energy(np.outer(v, v))
                for v in np.column_stack([np.cos(angles), np.sin(angles)]))
assert abs(grid_best - pair_best) < 1e-6
assert pair_trap > pair_local > pair_best


def show(label, number, unit, digits=6):
    print(f"{label}: {number:.{digits}f} {unit}")


ion_sum = main.own[0].E + main.own[1].E
show("Basis functions, large basis", len(main.S), "(count)", 0)
show("Basis functions on Li", len(main.li), "(count)", 0)
show("Basis functions on F", len(main.fl), "(count)", 0)
show("LiF bond length, HF", bond, "bohr", 4)
show("LiF bond length, HF", bond * BOHR_NM, "nm", 5)
show("Isolated Li+ energy", main.own[0].E, "Ry")
show("Isolated F- energy", main.own[1].E, "Ry")
show("Frozen-orbital energy", main.E_frozen, "Ry")
show("Localised energy", main.loc.E, "Ry")
show("Full energy", main.full.E, "Ry")
show("Localised SCF cycles", main.loc.cycles, "(count)", 0)
show("Full SCF cycles", main.full.cycles, "(count)", 0)
show("Point-charge attraction", -2 / bond, "Ry")
show("Frozen interaction", main.E_frozen - ion_sum, "Ry")
show("Polarisation stabilisation", main.E_frozen - main.loc.E, "Ry")
show("CT stabilisation, raw", main.ct, "Ry")
show("CT stabilisation, raw", main.ct * RY_EV, "eV", 4)
show("Total interaction of ions", main.full.E - ion_sum, "Ry")
show("Total interaction of ions", (main.full.E - ion_sum) * RY_EV, "eV", 4)
show("Gain, only F- orbitals spread", gain_f, "Ry")
show("Gain, only Li+ orbital spreads", gain_li, "Ry")
show("Superposition gain of Li+", superposition[0], "Ry")
show("Superposition gain of F-", superposition[1], "Ry")
show("CT stabilisation, corrected", corrected, "Ry")
show("CT stabilisation, corrected", corrected * RY_EV, "eV", 4)
show("Li electrons, localised", li_population(main.loc.P), "e", 5)
show("Li electrons, full", li_population(main.full.P), "e", 5)
show("PBE0 CT stabilisation, raw", ks_ct, "Ry")
show("PBE0 minus HF CT", ks_ct - main.ct, "Ry")
show("Temperature, rough", temperature, "K", 0)
show("Vibrational quantum / k_B", quantum_K, "K", 1)
show("Thermal rms bond displacement", spread, "bohr", 4)
show("CT at bond minus rms", short.ct, "Ry")
show("CT at bond plus rms", long.ct, "Ry")
show("Small-basis distance", 3.0, "bohr", 1)
show("Small-basis localised energy", small.loc.E, "Ry")
show("Small-basis full energy", small.full.E, "Ry")
show("Small-basis CT, raw", small.ct, "Ry")
show("Small-basis CT at 8 bohr", far.ct, "Ry", 8)
show("Direct minus SCF, localised", direct_loc - small.loc.E, "Ry", 10)
show("Direct minus SCF, full", direct_full - small.full.E, "Ry", 10)
show("Gradient test, numeric", numeric, "Ry")
show("Gradient test, analytic", analytic, "Ry")
show("Pair model site gap", site_gap, "Ry", 2)
show("Pair model hopping", hopping, "Ry", 2)
show("Pair model on-site energy", attraction_U, "Ry", 2)
show("Pair localised on site 1", pair_local, "Ry")
show("Pair full global minimum", pair_best, "Ry")
show("Pair full local minimum", pair_trap, "Ry")
print("verified")
```

Printed output:

```
Basis functions, large basis: 54 (count)
Basis functions on Li: 14 (count)
Basis functions on F: 40 (count)
LiF bond length, HF: 2.9490 bohr
LiF bond length, HF: 0.15606 nm
Isolated Li+ energy: -14.472745 Ry
Isolated F- energy: -198.911650 Ry
Frozen-orbital energy: -213.906940 Ry
Localised energy: -213.951881 Ry
Full energy: -213.974709 Ry
Localised SCF cycles: 8 (count)
Full SCF cycles: 7 (count)
Point-charge attraction: -0.678185 Ry
Frozen interaction: -0.522545 Ry
Polarisation stabilisation: 0.044941 Ry
CT stabilisation, raw: 0.022828 Ry
CT stabilisation, raw: 0.3106 eV
Total interaction of ions: -0.590314 Ry
Total interaction of ions: -8.0316 eV
Gain, only F- orbitals spread: 0.022727 Ry
Gain, only Li+ orbital spreads: 0.000107 Ry
Superposition gain of Li+: 0.000007 Ry
Superposition gain of F-: 0.000034 Ry
CT stabilisation, corrected: 0.022787 Ry
CT stabilisation, corrected: 0.3100 eV
Li electrons, localised: 2.00000 e
Li electrons, full: 2.08750 e
PBE0 CT stabilisation, raw: 0.028539 Ry
PBE0 minus HF CT: 0.005711 Ry
Temperature, rough: 1100 K
Vibrational quantum / k_B: 1347.1 K
Thermal rms bond displacement: 0.1522 bohr
CT at bond minus rms: 0.028304 Ry
CT at bond plus rms: 0.018324 Ry
Small-basis distance: 3.0 bohr
Small-basis localised energy: -213.715275 Ry
Small-basis full energy: -213.733019 Ry
Small-basis CT, raw: 0.017744 Ry
Small-basis CT at 8 bohr: 0.00083872 Ry
Direct minus SCF, localised: 0.0000000001 Ry
Direct minus SCF, full: 0.0000000000 Ry
Gradient test, numeric: -1.101291 Ry
Gradient test, analytic: -1.101291 Ry
Pair model site gap: 0.05 Ry
Pair model hopping: 0.05 Ry
Pair model on-site energy: -1.00 Ry
Pair localised on site 1: -1.000000 Ry
Pair full global minimum: -1.004761 Ry
Pair full local minimum: -0.905264 Ry
verified
```
